# Hydrogen Shells on the Three-Sphere: Fock's Projection and SU(2) Matrix Elements: a program that tests the result

```python
"""
Result under test: for one electron in -Z/r (atomic units), shell n in
momentum space is (p^2+p0^2)^(-2) times the span of the SU(2) matrix
elements D^j_{m'm}, with j=(n-1)/2 and p0=Z/n.  Coupling them to angular
momentum l,m gives the Gegenbauer momentum wavefunctions.
Symbols: p = momentum vector, p0 = sqrt(-2E), chi = 2 arctan(|p|/p0),
u = (cos chi, sin chi * p/|p|) = point on the unit 3-sphere,
D^j = exp(-2i chi (p/|p|).J), T^l_m = orthonormal spherical tensors in
the spin-j space, F_nl = radial momentum function with
integral F^2 p^2 dp = 1.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy.constants import physical_constants
from scipy.special import (chebyu, eval_gegenbauer, eval_genlaguerre,
                           lpmv, spherical_jn)


def spin_matrices(n):
    j = (n - 1) / 2
    m = j - np.arange(n)
    jz = np.diag(m).astype(complex)
    jp = np.zeros((n, n), complex)
    for k in range(n - 1):
        jp[k, k + 1] = sqrt(j * (j + 1) - m[k + 1] * (m[k + 1] + 1))
    jm = jp.conj().T
    return (jp + jm) / 2, (jp - jm) / 2j, jz, jp, jm


def sphere_point(p, p0):
    p2 = p @ p
    return np.append(p0**2 - p2, 2 * p0 * p) / (p2 + p0**2)


def d_matrices(n, p, p0):
    """D^j for an array of momenta p with shape (N,3)."""
    size = np.linalg.norm(p, axis=1)
    angle_vector = (4 * np.arctan(size / p0) / size)[:, None] * p
    jx, jy, jz = spin_matrices(n)[:3]
    generator = np.einsum('ka,aij->kij', angle_vector,
                          np.array([jx, jy, jz]))
    w, v = np.linalg.eigh(generator)
    return (v * np.exp(-1j * w)[:, None, :]) @ v.conj().swapaxes(1, 2)


def shell_functions(n, p, p0):
    """Normalised momentum functions built from all D^j elements."""
    p2 = np.sum(p**2, axis=1)
    factor = 4 * p0**2.5 / (p2 + p0**2)**2 * sqrt(n / (2 * pi**2))
    return factor[:, None, None] * d_matrices(n, p, p0)


def tensors(n, l):
    """Orthonormal T^l_m as a dictionary over m."""
    jz, jp, jm = spin_matrices(n)[2:]
    t = np.linalg.matrix_power(jp, l)
    t = t / np.linalg.norm(t)
    result = {l: t}
    for m in range(l, -l, -1):
        t = (jm @ t - t @ jm) / sqrt(l * (l + 1) - m * (m - 1))
        result[m - 1] = t
    overlap = np.trace(result[0] @ np.linalg.matrix_power(jz, l)).real
    return {m: np.sign(overlap) * t for m, t in result.items()}


def harmonic(l, m, p):
    """Spherical harmonic, Condon-Shortley phase, p of shape (N,3)."""
    a = abs(m)
    c = p[:, 2] / np.linalg.norm(p, axis=1)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a)
                / factorial(l + a))
    y = norm * lpmv(a, l, c) * np.exp(1j * a * np.arctan2(p[:, 1], p[:, 0]))
    return y if m >= 0 else (-1)**a * y.conj()


def radial_gegenbauer(n, l, p, charge):
    p0 = charge / n
    chi = 2 * np.arctan(p / p0)
    norm = 2**l * factorial(l) * sqrt(
        2 * n * factorial(n - l - 1) / (pi * factorial(n + l)))
    return ((-1)**(n - l - 1) * 4 * p0**2.5 / (p**2 + p0**2)**2 * norm
            * np.sin(chi)**l
            * eval_gegenbauer(n - l - 1, l + 1, np.cos(chi)))


r_nodes, r_weights = np.polynomial.legendre.leggauss(500)


def radial_bessel(n, l, p, charge):
    """Bessel transform of the position-space radial function."""
    r_max = 45 * n / charge
    r = r_max * (r_nodes + 1) / 2
    rho = 2 * charge * r / n
    norm = sqrt((2 * charge / n)**3 * factorial(n - l - 1)
                / (2 * n * factorial(n + l)))
    radial = (norm * np.exp(-rho / 2) * rho**l
              * eval_genlaguerre(n - l - 1, 2 * l + 1, rho))
    return (sqrt(2 / pi) * r_max / 2
            * np.sum(r_weights * r**2 * spherical_jn(l, p * r) * radial))


def spherical_grid(scale):
    """Vectors s and weights for the integral of ds d(solid angle)."""
    x, wx = np.polynomial.legendre.leggauss(60)
    c, wc = np.polynomial.legendre.leggauss(24)
    az = 2 * pi * (np.arange(48) + 0.5) / 48
    s = scale * (1 + x) / (1 - x)
    ws = wx * 2 * scale / (1 - x)**2
    ss, cc, aa = np.meshgrid(s, c, az, indexing='ij')
    sn = np.sqrt(1 - cc**2)
    vec = np.stack([ss * sn * np.cos(aa), ss * sn * np.sin(aa), ss * cc],
                   axis=-1).reshape(-1, 3)
    weight = (ws[:, None, None] * wc[None, :, None]
              * np.full(48, 2 * pi / 48)[None, None, :]).ravel()
    return vec, weight


# --- geometry of the projection: metric, chord, group distance ---------
p0 = 0.7
pa, pb = np.array([0.35, -0.21, 0.49]), np.array([-0.6, 0.9, 0.2])
ua, ub = sphere_point(pa, p0), sphere_point(pb, p0)
h = 1e-5
jac = np.array([(sphere_point(pa + h * e, p0)
                 - sphere_point(pa - h * e, p0)) / (2 * h)
                for e in np.eye(3)])
assert np.allclose(jac @ jac.T,
                   (2 * p0 / (pa @ pa + p0**2))**2 * np.eye(3), atol=1e-8)
chord2 = np.sum((ua - ub)**2)
assert np.isclose(chord2, 4 * p0**2 * np.sum((pa - pb)**2)
                  / ((pa @ pa + p0**2) * (pb @ pb + p0**2)), rtol=1e-12)
half = d_matrices(2, np.array([pa, pb]), p0)
assert np.isclose(chord2, 2 - np.trace(half[0] @ half[1].conj().T),
                  rtol=1e-12)

# --- kernel eigenvalue by quadrature ----------------------------------
x, wx = np.polynomial.legendre.leggauss(80)
chi_grid, chi_weight = pi * (x + 1) / 2, pi * wx / 2
kernel_values = []
for n in range(1, 5):
    value = 2 * pi / n * np.sum(chi_weight * np.sin(n * chi_grid)
                                / np.tan(chi_grid / 2))
    assert np.isclose(value, 2 * pi**2 / n, rtol=1e-11)
    kernel_values.append(value)

# --- momentum-space Schroedinger equation for every D element ----------
# Shifting the origin to p cancels the 1/|p-q|^2 singularity exactly.
grid, weight = spherical_grid(p0)
ratios, residuals, gram_errors = [], [], []
for n in range(1, 5):
    left = (pa @ pa + p0**2) * shell_functions(n, pa[None, :], p0)[0]
    integral = np.einsum('k,kij->ij', weight,
                         shell_functions(n, pa + grid, p0)) / pi**2
    charge_needed = (np.vdot(integral, left)
                     / np.vdot(integral, integral)).real
    residual = (np.max(abs(left - charge_needed * integral))
                / np.max(abs(left)))
    assert residual < 1e-8
    assert abs(charge_needed / p0 - n) < 1e-8
    ratios.append(charge_needed / p0)
    residuals.append(residual)
    # orthonormality in the ordinary momentum measure
    f = shell_functions(n, grid, p0).reshape(len(grid), n * n)
    measure = weight * np.sum(grid**2, axis=1)
    gram = f.conj().T @ (measure[:, None] * f)
    gram_errors.append(np.max(abs(gram - np.eye(n * n))))
    assert gram_errors[-1] < 1e-9

# --- Gegenbauer polynomials as derivatives, orthogonality and norm -----
xc = np.cos(chi_grid)
for l in range(4):
    shells = range(l + 1, 6)
    polys = []
    for n in shells:
        q = np.poly1d(chebyu(n - 1).coeffs).deriv(l)(xc)
        assert np.allclose(q, 2**l * factorial(l)
                           * eval_gegenbauer(n - l - 1, l + 1, xc),
                           rtol=1e-9, atol=1e-9)
        polys.append(q)
    polys = np.array(polys)
    overlap = (polys * chi_weight * np.sin(chi_grid)**(2 * l + 2)) @ polys.T
    expected = np.diag([pi / 2 * np.prod([n**2 - s**2
                                        for s in range(1, l + 1)])
                        for n in shells])
    assert np.allclose(overlap, expected, rtol=1e-9, atol=1e-7)

# --- coupled D elements against transformed position-space states ------
charge_test = 1.7
worst_state = 0.0
for n in range(1, 5):
    f = shell_functions(n, pa[None, :], charge_test / n)[0]
    size = np.linalg.norm(pa)
    for l in range(n):
        direct = radial_bessel(n, l, size, charge_test)
        assert abs(direct - radial_gegenbauer(n, l, size,
                                              charge_test)) < 1e-9
        for m, t in tensors(n, l).items():
            group = (-1)**(n - l - 1) * np.trace(t @ f)
            wave = (-1j)**l * direct * harmonic(l, m, pa[None, :])[0]
            worst_state = max(worst_state, abs(group - wave))
assert worst_state < 1e-9

# --- worked example: Z=1, n=3 -----------------------------------------
Z, n = 1.0, 3
p0 = Z / n
p = np.array([0.1, 0.2, 0.2])
size = np.linalg.norm(p)
chi = 2 * np.arctan(size / p0)
u = sphere_point(p, p0)
D = d_matrices(n, p[None, :], p0)[0]
character = np.trace(D).real
assert np.isclose(character, np.sin(n * chi) / np.sin(chi), atol=1e-12)
hartree_ev = physical_constants['Hartree energy in eV'][0]
energy = -p0**2 / 2
F_geg = [radial_gegenbauer(n, l, size, Z) for l in range(n)]
F_bes = [radial_bessel(n, l, size, Z) for l in range(n)]
assert np.allclose(F_geg, F_bes, atol=1e-9)
density_states = sum(abs(F_bes[l] * harmonic(l, m, p[None, :])[0])**2
                     for l in range(n) for m in range(-l, l + 1))
density_formula = 8 * n**2 * p0**5 / (pi**2 * (size**2 + p0**2)**4)
assert np.isclose(density_states, density_formula, rtol=1e-8)

# l-content of two single D elements, from overlaps in momentum space
grid, weight = spherical_grid(p0)
measure = weight * np.sum(grid**2, axis=1)
f = shell_functions(n, grid, p0)
grid_size = np.linalg.norm(grid, axis=1)
content = {}
for name, k in (('D_00', 1), ('D_11', 0)):
    shares = []
    for l in range(n):
        state = radial_gegenbauer(n, l, grid_size, Z) * harmonic(l, 0, grid)
        share = abs(np.sum(measure * state.conj() * f[:, k, k]))**2
        assert abs(share - abs(tensors(n, l)[0][k, k])**2) < 1e-9
        shares.append(share)
    assert abs(sum(shares) - 1) < 1e-9
    content[name] = shares

# --- output ------------------------------------------------------------
print("Tests on shells n = 1..4")
for k in range(4):
    print(f"n={k+1}: kernel eigenvalue = {kernel_values[k]:.6f}, "
          f"Z/p0 from integral equation = {ratios[k]:.8f}")
print(f"largest relative residual of integral eq. = {max(residuals):.1e}")
print(f"largest error of Gram matrix = {max(gram_errors):.1e}")
print(f"nuclear charge in state comparison = {charge_test:.1f}")
print(f"largest state difference (a0^1.5) = {worst_state:.1e}")
print("Worked example")
print(f"Z = {Z:.0f}, n = {n}, j = {(n-1)/2:.0f}, states = {n*n}")
print(f"p0 = {p0:.6f} hbar/a0")
print(f"E = {energy:.6f} hartree = {energy*hartree_ev:.4f} eV")
print(f"p = ({p[0]:.1f}, {p[1]:.1f}, {p[2]:.1f}) hbar/a0")
print(f"|p| = {size:.4f} hbar/a0")
print(f"chi = {chi:.6f} rad = {np.degrees(chi):.3f} degrees")
print("u0,ux,uy,uz = " + ", ".join(f"{a:.6f}" for a in u))
for row, label in zip(D, ("+1", " 0", "-1")):
    print(f"D^1 row m'={label}: "
          + ", ".join(f"{z.real:+.5f}{z.imag:+.5f}i" for z in row))
print(f"character Tr D^1 = {character:.6f}")
for l, name in enumerate(("3s", "3p", "3d")):
    print(f"F_{name}: Gegenbauer {F_geg[l]:.8f}, "
          f"Bessel {F_bes[l]:.8f} a0^1.5")
print(f"shell density, sum of states = {density_states:.6f} a0^3")
print(f"shell density, closed form = {density_formula:.6f} a0^3")
for name, shares in content.items():
    print(f"{name} shares of 3s, 3p, 3d = "
          + ", ".join(f"{s:.6f}" for s in shares))
print("all good")
```

Running it gives:

```
Tests on shells n = 1..4
n=1: kernel eigenvalue = 19.739209, Z/p0 from integral equation = 1.00000000
n=2: kernel eigenvalue = 9.869604, Z/p0 from integral equation = 2.00000000
n=3: kernel eigenvalue = 6.579736, Z/p0 from integral equation = 3.00000000
n=4: kernel eigenvalue = 4.934802, Z/p0 from integral equation = 4.00000000
largest relative residual of integral eq. = 1.5e-14
largest error of Gram matrix = 1.7e-14
nuclear charge in state comparison = 1.7
largest state difference (a0^1.5) = 2.5e-14
Worked example
Z = 1, n = 3, j = 1, states = 9
p0 = 0.333333 hbar/a0
E = -0.055556 hartree = -1.5117 eV
p = (0.1, 0.2, 0.2) hbar/a0
|p| = 0.3000 hbar/a0
chi = 1.465630 rad = 83.974 degrees
u0,ux,uy,uz = 0.104972, 0.331492, 0.662983, 0.662983
D^1 row m'=+1: -0.42853-0.13919i, -0.40923+0.57240i, +0.32966+0.43955i
D^1 row m'= 0: -0.21238-0.67082i, -0.09887+0.00000i, +0.21238-0.67082i
D^1 row m'=-1: +0.32966-0.43955i, +0.40923+0.57240i, -0.42853+0.13919i
character Tr D^1 = -0.955923
F_3s: Gegenbauer -4.83891271, Bessel -4.83891271 a0^1.5
F_3p: Gegenbauer -1.49464734, Bessel -1.49464734 a0^1.5
F_3d: Gegenbauer 6.33246265, Bessel 6.33246265 a0^1.5
shell density, sum of states = 18.351950 a0^3
shell density, closed form = 18.351950 a0^3
D_00 shares of 3s, 3p, 3d = 0.333333, 0.000000, 0.666667
D_11 shares of 3s, 3p, 3d = 0.333333, 0.500000, 0.166667
all good
```
